**Mask thickness for a Gaussian range distribution**

The program tests that a mask of thickness $d=R+3.72\,s$ transmits one ion in ten thousand, where $R$ is the projected range and $s$ the projected straggle in the mask. It finds the thickness by integrating the depth profile directly and asserts agreement with the inverse complementary error function for three profiles and three dose limits. It checks the derivatives of two elementary bounds symbolically and asserts that the bounds enclose the root between 3.715 and 3.725. Further assertions cover the interface concentration, the moments of the Pearson IV profiles, the tilted beam and the lateral spread under a mask edge. For $R=300$ nm and $s=70$ nm the output gives a thickness of 560.3 nm and, for a dose of $10^{15}\ \mathrm{cm^{-2}}$, a transmitted dose of $10^{11}\ \mathrm{cm^{-2}}$. It also shows that Pearson IV profiles with the same range and straggle and a kurtosis of 4 pass between $4.7\times10^{-5}$ and $2.1\times10^{-3}$ of the dose at that thickness, for the three skewness values tried, $-0.5$, $0$ and $+0.5$.

## Numerical verification

```python
"""Mask thickness for a Gaussian range distribution.

Result under test: the fraction of ions stopping deeper than the mask
thickness d is Q(z) = erfc(z/sqrt(2))/2 with z = (d - R)/s, and it equals
1/10000 at z = 3.719, so that d = R + 3.72 s.
R: projected range in the mask; s: projected straggle in the mask;
phi: unit normal density; Q: its upper tail; dose: ions per area.
Lengths are in nm, doses in cm^-2, concentrations in cm^-3.
"""
import numpy as np
import sympy as sp
from scipy import constants, stats
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc, erfcinv

LIMIT = 1e-4
NM_PER_CM = constants.centi / constants.nano


def phi(u):
    return np.exp(-u * u / 2) / np.sqrt(2 * np.pi)


def Q(z):
    return 0.5 * erfc(z / np.sqrt(2))


def z_of_fraction(fraction):
    return np.sqrt(2) * erfcinv(2 * fraction)


def depth_density(x, mean, width):
    return np.exp(-(x - mean)**2 / (2 * width**2)) / (
        width * np.sqrt(2 * np.pi))


def transmitted(d, mean, width):
    """Fraction stopping beyond d, by quadrature of the depth profile."""
    return quad(depth_density, d, d + 12 * width, args=(mean, width),
                epsabs=0, epsrel=1e-11, limit=200)[0]


# Example parameters: rough typical values, boron into silicon dioxide
energy_eV = 1e5
R, s, s_lateral = 300.0, 70.0, 80.0
dose = 1e15
background = 1e16

# Thickness from the integral itself, for several profiles and limits
for mean, width in [(R, s), (50.0, 20.0), (900.0, 110.0)]:
    for fraction in [1e-2, LIMIT, 1e-5]:
        d_direct = brentq(lambda d: transmitted(d, mean, width) - fraction,
                          mean, mean + 8 * width, xtol=1e-10)
        assert abs((d_direct - mean) / width
                   - z_of_fraction(fraction)) < 1e-7
z = z_of_fraction(LIMIT)
assert round(z, 2) == 3.72
d_mask = R + z * s
assert transmitted(d_mask - 1, R, s) > LIMIT > transmitted(d_mask + 1, R, s)

# Elementary bounds on the tail: derivatives checked symbolically
t = sp.symbols("t", positive=True)
density = sp.exp(-t**2 / 2) / sp.sqrt(2 * sp.pi)
low_sym = density * (1/t - 1/t**3 + 3/t**5 - 15/t**7)
high_sym = low_sym + density * 105 / t**9
assert sp.simplify(sp.diff(low_sym, t) / density + 1 - 105/t**8) == 0
assert sp.simplify(sp.diff(high_sym, t) / density + 1 + 945/t**10) == 0
lower = sp.lambdify(t, low_sym, "numpy")
upper = sp.lambdify(t, high_sym, "numpy")
for point in [0.8, 1.5, 2.5, 3.72, 5.0]:
    tail = quad(phi, point, point + 12, epsabs=0, epsrel=1e-11)[0]
    assert lower(point) < tail < upper(point)
assert lower(3.715) > LIMIT > upper(3.725)
z_low = brentq(lambda u: lower(u) - LIMIT, 3, 5)
z_high = brentq(lambda u: upper(u) - LIMIT, 3, 5)
assert z_low < z < z_high

# Neighbouring criteria, each checked on the profile
z_two_sided = z_of_fraction(LIMIT / 2)
inside = quad(phi, -z_two_sided, z_two_sided, epsabs=1e-13)[0]
assert abs(1 - inside - LIMIT) < 1e-10
z_peak_ratio = np.sqrt(2 * np.log(1 / LIMIT))
ratio_root = brentq(lambda x: depth_density(x, R, s)
                    / depth_density(R, R, s) - LIMIT, R, R + 8 * s)
assert abs((ratio_root - R) / s - z_peak_ratio) < 1e-7

# Concentration at the interface, from the slope of the transmitted dose
peak = dose * phi(0.0) / s * NM_PER_CM
interface = dose * phi(z) / s * NM_PER_CM
step = 0.05
slope = (transmitted(d_mask - step, R, s)
         - transmitted(d_mask + step, R, s)) / (2 * step)
assert abs(dose * slope * NM_PER_CM / interface - 1) < 1e-4
z_background = np.sqrt(2 * np.log(peak / background))
d_background = R + z_background * s
slope_b = (transmitted(d_background - step, R, s)
           - transmitted(d_background + step, R, s)) / (2 * step)
assert abs(dose * slope_b * NM_PER_CM / background - 1) < 1e-4


# Pearson IV profile with zero mean, unit variance and given shape
def pearson_density(skew, kurt):
    A = 10 * kurt - 12 * skew**2 - 18
    b0 = -(4 * kurt - 3 * skew**2) / A
    b1 = -skew * (kurt + 3) / A
    b2 = -(2 * kurt - 3 * skew**2 - 6) / A
    disc = 4 * b0 * b2 - b1**2
    assert disc > 0 and b2 < 0
    root = np.sqrt(disc)

    def raw(y):
        log_f = np.log(abs(b0 + b1 * y + b2 * y * y)) / (2 * b2)
        log_f -= (2 * b1 + b1 / b2) / root * np.arctan(
            (2 * b2 * y + b1) / root)
        return np.exp(log_f - log_zero)

    log_zero = (np.log(abs(b0)) / (2 * b2)
                - (2 * b1 + b1 / b2) / root * np.arctan(b1 / root))
    norm = quad(raw, -np.inf, 0)[0] + quad(raw, 0, np.inf)[0]
    return lambda y: raw(y) / norm


kurtosis = 4.0
pearson_rows = []
for skewness in [-0.5, 0.0, 0.5]:
    profile = pearson_density(skewness, kurtosis)
    for power, target in enumerate([1, 0, 1, skewness, kurtosis]):
        moment = sum(quad(lambda y: y**power * profile(y), a, b,
                          limit=200)[0]
                     for a, b in [(-np.inf, 0), (0, np.inf)])
        assert abs(moment - target) < 1e-5

    def pearson_tail(u):
        return quad(profile, u, np.inf, epsabs=1e-12, limit=200)[0]

    z_needed = brentq(lambda u: pearson_tail(u) - LIMIT, 2, 12)
    pearson_rows.append((skewness, pearson_tail(z), z_needed))
# The symmetric case is a rescaled Student distribution
freedom = 4 + 6 / (kurtosis - 3)
student = stats.t.sf(z * np.sqrt(freedom / (freedom - 2)), freedom)
assert abs(pearson_rows[1][1] / student - 1) < 1e-5

# Parameter errors at fixed nominal thickness
thin_fraction = transmitted(0.95 * d_mask, R, s)
range_fraction = transmitted(d_mask, 1.05 * R, s)
straggle_fraction = transmitted(d_mask, R, 1.10 * s)
assert min(thin_fraction, range_fraction, straggle_fraction) > LIMIT

# Tilted beam: combine longitudinal and lateral spreads
tilt_deg = 7.0
cos_t, sin_t = np.cos(np.radians(tilt_deg)), np.sin(np.radians(tilt_deg))
tilt_mean = R * cos_t
tilt_width = np.hypot(s * cos_t, s_lateral * sin_t)
tilt_fraction = Q((d_mask - tilt_mean) / tilt_width)
tilt_direct = quad(lambda v: depth_density(v, 0, s_lateral)
                   * Q(((d_mask - v * sin_t) / cos_t - R) / s),
                   -9 * s_lateral, 9 * s_lateral,
                   epsabs=1e-14, limit=200)[0]
assert abs(tilt_direct / tilt_fraction - 1) < 1e-6

# Lateral spread below a vertical edge: sum over strips of an open window
edge_distance = z * s_lateral
strip = 1.0
sources = -np.arange(strip / 2, 2000, strip)
edge_fraction = strip * np.sum(
    depth_density(edge_distance - sources, 0, s_lateral))
assert abs(edge_fraction / LIMIT - 1) < 1e-3

# Sputter loss and the Gaussian part outside the surface
oxide_density, oxide_molar_mass, sputter_yield = 2.2, 60.08, 1.0
oxide_atoms = 3 * oxide_density / oxide_molar_mass * constants.N_A
sputter_loss = dose * sputter_yield / oxide_atoms * NM_PER_CM
outside = Q(R / s)
renormalized_shift = s * (z_of_fraction(LIMIT * (1 - outside)) - z)
assert 0 < renormalized_shift < 0.01

z_decade = z_of_fraction(LIMIT / 10)

print(f"Ion energy (rough case label): {energy_eV:.0f} eV")
print(f"Projected range R: {R:.0f} nm")
print(f"Projected straggle s: {s:.0f} nm")
print(f"Lateral straggle: {s_lateral:.0f} nm")
print(f"Incident dose: {dose:.1e} cm^-2")
print(f"Allowed transmitted fraction: {LIMIT:.1e} (no unit)")
print(f"Lower bound L(3.715): {lower(3.715):.4e} (no unit)")
print(f"Upper bound U(3.725): {upper(3.725):.4e} (no unit)")
print(f"Root of L = limit: {z_low:.4f} (no unit)")
print(f"Root of U = limit: {z_high:.4f} (no unit)")
print(f"Exact Gaussian root z: {z:.5f} (no unit)")
print(f"Margin z*s: {z * s:.1f} nm")
print(f"Mask thickness d: {d_mask:.1f} nm")
print("Mask thickness d, converted: "
      f"{d_mask * constants.nano / constants.angstrom:.0f} angstrom")
print(f"Transmitted dose: {dose * transmitted(d_mask, R, s):.3e} cm^-2")
print(f"Root for a limit ten times lower: {z_decade:.4f} (no unit)")
print(f"Extra thickness for that limit: {(z_decade - z) * s:.1f} nm")
print(f"Two-sided criterion, z: {z_two_sided:.4f} (no unit)")
print(f"Peak-ratio criterion, z: {z_peak_ratio:.4f} (no unit)")
print(f"Fraction passed at peak-ratio z: {Q(z_peak_ratio):.2e} (no unit)")
print(f"Peak concentration in mask: {peak:.3e} cm^-3")
print(f"Concentration at interface: {interface:.3e} cm^-3")
print(f"Background concentration: {background:.1e} cm^-3")
print(f"z for interface at background: {z_background:.4f} (no unit)")
print(f"Thickness for that condition: {d_background:.1f} nm")
print(f"Pearson IV kurtosis: {kurtosis:.1f} (no unit)")
for skewness, fraction, z_needed in pearson_rows:
    print(f"Skewness {skewness:+.1f}: fraction passed at d: "
          f"{fraction:.2e} (no unit)")
    print(f"Skewness {skewness:+.1f}: z needed {z_needed:.3f}, "
          f"thickness {R + z_needed * s:.1f} nm")
print(f"Mask 5% thin, fraction: {thin_fraction:.2e} (no unit)")
print(f"Range 5% long, fraction: {range_fraction:.2e} (no unit)")
print(f"Straggle 10% large, fraction: {straggle_fraction:.2e} (no unit)")
print(f"Beam tilt: {tilt_deg:.0f} degrees")
print(f"Tilted beam, fraction: {tilt_fraction:.2e} (no unit)")
print(f"Distance under edge where lateral fraction = limit: "
      f"{edge_distance:.1f} nm")
print(f"Assumed sputter yield: {sputter_yield:.1f} atoms per ion")
print(f"Oxide mass density (rough): {oxide_density:.1f} g/cm^3")
print(f"Oxide atom density: {oxide_atoms:.2e} cm^-3")
print(f"Sputter loss of mask: {sputter_loss:.2f} nm")
print(f"Gaussian part outside surface: {outside:.1e} (no unit)")
print(f"Thickness shift if renormalized: {renormalized_shift:.1e} nm")
print("all tests passed")
```

It prints:

```
Ion energy (rough case label): 100000 eV
Projected range R: 300 nm
Projected straggle s: 70 nm
Lateral straggle: 80 nm
Incident dose: 1.0e+15 cm^-2
Allowed transmitted fraction: 1.0e-04 (no unit)
Lower bound L(3.715): 1.0141e-04 (no unit)
Upper bound U(3.725): 9.7768e-05 (no unit)
Root of L = limit: 3.7185 (no unit)
Root of U = limit: 3.7193 (no unit)
Exact Gaussian root z: 3.71902 (no unit)
Margin z*s: 260.3 nm
Mask thickness d: 560.3 nm
Mask thickness d, converted: 5603 angstrom
Transmitted dose: 1.000e+11 cm^-2
Root for a limit ten times lower: 4.2649 (no unit)
Extra thickness for that limit: 38.2 nm
Two-sided criterion, z: 3.8906 (no unit)
Peak-ratio criterion, z: 4.2919 (no unit)
Fraction passed at peak-ratio z: 8.86e-06 (no unit)
Peak concentration in mask: 5.699e+19 cm^-3
Concentration at interface: 5.655e+16 cm^-3
Background concentration: 1.0e+16 cm^-3
z for interface at background: 4.1589 (no unit)
Thickness for that condition: 591.1 nm
Pearson IV kurtosis: 4.0 (no unit)
Skewness -0.5: fraction passed at d: 4.69e-05 (no unit)
Skewness -0.5: z needed 3.497, thickness 544.8 nm
Skewness +0.0: fraction passed at d: 9.77e-04 (no unit)
Skewness +0.0: z needed 5.093, thickness 656.5 nm
Skewness +0.5: fraction passed at d: 2.07e-03 (no unit)
Skewness +0.5: z needed 5.745, thickness 702.1 nm
Mask 5% thin, fraction: 4.52e-04 (no unit)
Range 5% long, fraction: 2.29e-04 (no unit)
Straggle 10% large, fraction: 3.61e-04 (no unit)
Beam tilt: 7 degrees
Tilted beam, fraction: 9.11e-05 (no unit)
Distance under edge where lateral fraction = limit: 297.5 nm
Assumed sputter yield: 1.0 atoms per ion
Oxide mass density (rough): 2.2 g/cm^3
Oxide atom density: 6.62e+22 cm^-3
Sputter loss of mask: 0.15 nm
Gaussian part outside surface: 9.1e-06 (no unit)
Thickness shift if renormalized: 1.6e-04 nm
all tests passed
```
